# Apparent high-current dwells in telegraph signals with missed low dwells, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The apparent mean dwell

### 1. The decision

A trap model can be fitted to a random telegraph signal by taking the mean measured high-current dwell as the capture time of the trap. Before that number enters the calculation, one must decide whether it can be used as it stands or must first be corrected for low-current dwells too short to be seen. A missed low dwell does more than remove a little low-current time from the record: it joins two high dwells into one. The correction can therefore be large even when the missed dwells occupy little time.

Let $t_H$ and $t_L$ be the true mean high and low dwells, and let low dwells shorter than $d$ be missed. Under the conditions of section 2, the apparent mean high dwell is

$$
M_H = (t_H + t_L)\, e^{d/t_L} - t_L - d .
$$

### 2. The signal and the detection rule

The current takes two values. It is high while an oxide trap is empty and low while the trap holds an electron, as for an electron trap that reduces the current of an n-channel transistor. A high dwell then ends by capture and a low dwell ends by emission. The assumptions are these.

1. All dwells are statistically independent, and the bias and temperature are constant.
2. Low dwells are exponentially distributed. Their probability density is $f(t) = e^{-t/t_L}/t_L$, and the probability that one lasts longer than $t$ is $e^{-t/t_L}$.
3. High dwells have the finite mean $t_H$. Their distribution is otherwise free in Part I.
4. Every low dwell shorter than $d$ is missed and every longer one is seen. No high dwell is missed, and noise creates no false transitions.

A convention for the edges is also needed. An apparent high dwell runs from the true end of one seen low dwell to the true start of the next seen low dwell. The detector thus uses $d$ to decide whether a low dwell counts, but it does not shift the edges of those that count.

Two abbreviations shorten the algebra:

$$
G = e^{d/t_L}, \qquad q = 1 - e^{-d/t_L} = 1 - \frac{1}{G} .
$$

Here $q$ is the probability that a low dwell is missed, and $1 - q = 1/G$ is the probability that it is seen.

### 3. How many low dwells are missed

Start the clock at the end of a seen low dwell. A high dwell follows, and then a low dwell. If that low dwell is seen, the apparent high dwell ends at its start. If it is missed, the apparent high dwell continues through it and through the next high dwell, and the same question is asked again.

Let $N$ be the number of low dwells missed inside one apparent high dwell. The event $N = n$ requires $n$ missed dwells followed by a seen one. Since the dwells are independent, the probabilities multiply:

$$
P(N = n) = (1 - q)\, q^n , \qquad n = 0, 1, 2, \ldots
$$

The mean of a non-negative integer is the sum of the probabilities that it reaches at least $1$, at least $2$, and so on. Here $P(N \ge n) = q^n$, because the first $n$ low dwells must all be missed. Hence

$$
\langle N \rangle = \sum_{n=1}^{\infty} q^n = \frac{q}{1 - q} .
$$

Inserting $q = 1 - 1/G$ and $1 - q = 1/G$ gives

$$
\langle N \rangle = G \left( 1 - \frac{1}{G} \right) = G - 1 .
$$

### 4. How long a missed dwell lasts

A missed low dwell is known to be shorter than $d$, so its mean $m$ is smaller than both $t_L$ and $d$. It is the integral of $t f(t)$ from $0$ to $d$, divided by the probability $q$ of that range. Integration by parts gives

$$
\int_0^d t\, \frac{e^{-t/t_L}}{t_L}\, dt
= \left[ -t\, e^{-t/t_L} \right]_0^d + \int_0^d e^{-t/t_L}\, dt
= -\frac{d}{G} + t_L q .
$$

After division by $q$,

$$
m = t_L - \frac{d}{G q} = t_L - \frac{d}{G - 1} ,
$$

because $G q = G - 1$. When $d$ is much smaller than $t_L$, the density is nearly constant between $0$ and $d$, and $m$ tends to $d/2$.

### 5. The mean apparent high dwell

An apparent high dwell with $N$ missed low dwells contains $N + 1$ true high dwells. Its length is

$$
A = H_0 + \sum_{i=1}^{N} (L_i + H_i) ,
$$

where the $H_i$ are high dwells and the $L_i$ are missed low dwells. The value of $N$ depends on the low dwells alone. Fixing $N$ therefore leaves each $H_i$ with mean $t_H$, while each $L_i$ has mean $m$. Averaging first at fixed $N$ and then over $N$ gives

$$
M_H = t_H + \langle N \rangle (t_H + m) = t_H + (G - 1)(t_H + m) .
$$

Now insert $m$. The product $(G - 1)\, m$ equals $(G - 1)\, t_L - d$, so that

$$
\begin{aligned}
M_H &= t_H + (G - 1)\, t_H + (G - 1)\, t_L - d \\
    &= G\, t_H + G\, t_L - t_L - d \\
    &= (t_H + t_L)\, e^{d/t_L} - t_L - d .
\end{aligned}
$$

This is the stated result. Only the mean of the high dwells has entered, so their distribution need not be exponential. The exponential form of the low dwells has been used twice, in $q$ and in $m$.

### 6. Seen low dwells and the apparent cycle

The measured low dwells are biased too, since the short ones are absent. For $s \ge 0$,

$$
P(L > d + s \mid L \ge d) = \frac{e^{-(d + s)/t_L}}{e^{-d/t_L}} = e^{-s/t_L} .
$$

The part of a seen dwell beyond $d$ is again exponential with mean $t_L$. The mean apparent low dwell is therefore

$$
M_L = t_L + d .
$$

Adding the two apparent means removes the last two terms of $M_H$:

$$
M_H + M_L = (t_H + t_L)\, e^{d/t_L} .
$$

This has a direct meaning. True cycles have mean length $t_H + t_L$, and a fraction $1/G$ of them contains a seen low dwell. On average, $G$ true cycles pass for each apparent one. The detection rule merges cycles but does not change the total time.

### 7. Numbers for one trap

Take $t_H = 20$ ms, $t_L = 2$ ms and $d = 1$ ms. These are round model parameters for one oxide trap in a small n-channel Si/SiO2 transistor at 300 K. Then $d/t_L = 0.5$ and $G = 1.6487$. The detector misses $39.35\,\%$ of the low dwells, which is $0.6487$ missed dwells per apparent high dwell. A missed dwell lasts on average

$$
m = 2 - \frac{1}{0.6487} = 0.4585\ \text{ms} .
$$

The apparent mean high dwell is

$$
M_H = 22 \times 1.64872 - 2 - 1 = 33.27\ \text{ms} = 0.03327\ \text{s} ,
$$

which is $1.66$ times the true mean. The sum of section 5 shows where the increase comes from:

$$
M_H = 20 + 0.6487 \times 20 + 0.6487 \times 0.4585 = 20 + 12.97 + 0.30\ \text{ms} .
$$

Nearly all of it comes from the extra high dwells that are joined on. The missed low-current time itself adds only $0.30$ ms.

A simulated trace of 1.5 million true cycles, with exponential high dwells and cut by the detection rule, gave $M_H = 33.26$ ms with a standard error of $0.04$ ms. A second trace had the same low dwells, but its high dwells followed a gamma distribution of shape 3 and mean $20$ ms, which is markedly narrower than an exponential. It gave $33.29$ ms. This supports the statement that the shape of the high-dwell distribution does not affect the mean.

### 8. A second derivation from the age of a low dwell

The result can also be reached without counting missed dwells. Let $u$ be the time for which the present low dwell has lasted, with $u < d$. Let $R(u)$ be the mean time from now until some low dwell first reaches age $d$. During a short time $du$, the present dwell ends with probability $du/t_L$. A new high dwell then begins, and the mean remaining time becomes

$$
C = t_H + R(0) .
$$

Otherwise the dwell grows older by $du$. To first order in $du$,

$$
R(u) = du + \frac{du}{t_L}\, C + \left( 1 - \frac{du}{t_L} \right) R(u + du) .
$$

Write $R(u + du) = R(u) + R'(u)\, du$, cancel $R(u)$ and divide by $du$:

$$
-R'(u) = 1 + \frac{C - R(u)}{t_L} , \qquad R(d) = 0 .
$$

The same equation can be written $R' = (R - C - t_L)/t_L$. The combination $W = R - C - t_L$ therefore obeys $W' = W/t_L$, with the solution

$$
W(u) = W(d)\, e^{(u - d)/t_L} , \qquad W(d) = -(C + t_L) .
$$

At $u = 0$ the definition of $C$ gives $R(0) - C = -t_H$, so $W(0) = -(t_H + t_L)$. Hence

$$
t_H + t_L = \frac{C + t_L}{G} , \qquad C = (t_H + t_L)\, G - t_L .
$$

The time $C$ runs from the start of an apparent high dwell until a low dwell has reached age $d$. The apparent high dwell ended when that low dwell started, which was earlier by $d$. Thus $M_H = C - d$, in agreement with section 5. Numerical integration of the age equation for the example also gives $33.27$ ms.

The quantity $C$ has a use of its own. Some detectors report the fall of the current only after it has stayed low for $d$, but report the rise at once. Their apparent high mean is $C = M_H + d$, and their apparent low mean is $M_L - d = t_L$. The edge convention must therefore be known before the formula is applied.

### 9. Short and long dead times

For $d \ll t_L$, expand $G = 1 + d/t_L + d^2/(2 t_L^2) + \ldots$ in the result:

$$
M_H = t_H + t_L + (t_H + t_L) \frac{d}{t_L} + (t_H + t_L) \frac{d^2}{2 t_L^2} - t_L - d + \ldots
$$

The terms $t_L$ cancel, and so do the terms $t_L\, d/t_L$ and $d$. What remains is

$$
M_H = t_H + t_H\, \frac{d}{t_L} + \frac{(t_H + t_L)\, d^2}{2 t_L^2} + \ldots
$$

To first order the relative error of the high dwell is $d/t_L$. This error is set by the low dwell, even though the quantity being measured is the high dwell. The second-order term divided by the first-order term is $(d/2)(1/t_H + 1/t_L)$, so the first-order estimate of the error is accurate only if $d$ is short beside both mean dwells. In the example $d$ is only $5\,\%$ of $t_H$, yet the first-order estimate is already $30$ ms. The full result of $33.27$ ms shows that first order is not sufficient at $d/t_L = 0.5$.

For $d \gg t_L$ the exponential dominates. At a given apparent cycle $M_H + M_L$, the recovered sum $t_H + t_L$ is proportional to $e^{-d/t_L}$, so a small relative error in $d$ or $t_L$ alone changes it by about $d/t_L$ times that relative error. If $t_L$ is itself obtained as $M_L - d$, an error in $d$ also shifts $t_L$, and the factor for $d$ grows to $(d/t_L)(1 + d/t_L)$.

### 10. Recovering the true means

Measured values of $M_H$ and $M_L$ can be inverted if $d$ is known. The low mean gives $t_L$, and the cycle relation of section 6 then gives $t_H$:

$$
t_L = M_L - d , \qquad
t_H = (M_H + M_L)\, e^{-d/(M_L - d)} - M_L + d .
$$

Applied to the simulated means of the first trace in section 7, with $M_L = 3.004$ ms, the inversion returns $t_H = 20.01$ ms and $t_L = 2.00$ ms.

In the example the recovered $t_H$ depends mildly on $M_H$ but strongly on $M_L$. Differentiation at fixed $d$, with $(M_H + M_L)/G = t_H + t_L$, gives

$$
\frac{\partial t_H}{\partial M_H} = \frac{1}{G} , \qquad
\frac{\partial t_H}{\partial M_L} = \frac{1}{G} + \frac{(t_H + t_L)\, d}{t_L^2} - 1 .
$$

The middle term of the second derivative arises because $M_L$ fixes the $t_L$ in the exponent. For the example the two derivatives are $0.61$ and $0.61 + 5.5 - 1 = 5.1$. An error of $0.1$ ms in the mean low dwell thus moves the recovered high dwell by about $0.5$ ms.

## Part II. Spread, several traps and real detectors

### 11. Symbols and results carried over

The true mean high and low dwells are $t_H$ and $t_L$. Low dwells shorter than $d$ are missed, and $G = e^{d/t_L}$. A low dwell is missed with probability $q = 1 - 1/G$. One apparent high dwell contains $N$ missed low dwells, with $P(N = n) = (1 - q)\, q^n$ and $\langle N \rangle = G - 1$, and the mean length of a missed dwell is $m = t_L - d/(G - 1)$. The apparent means are

$$
M_H = (t_H + t_L)\, G - t_L - d , \qquad M_L = t_L + d .
$$

The inversion is $t_L = M_L - d$ and $t_H = (M_H + M_L)\, e^{-d/t_L} - t_L$. The example has $t_H = 20$ ms, $t_L = 2$ ms and $d = 1$ ms, which give $M_H = 33.27$ ms and $M_L = 3$ ms. From here on the high dwells are taken to be exponential as well.

### 12. The spread of apparent high dwells

The spread decides how long a record must be. At fixed $N$, the apparent dwell is a sum of independent terms with mean $t_H + N (t_H + m)$. An exponential high dwell has variance $t_H^2$. Let $v$ be the variance of a missed low dwell. The variance at fixed $N$ is then $t_H^2 + N (t_H^2 + v)$. The total variance is the average of this expression plus the variance of the mean at fixed $N$:

$$
\mathrm{Var}(A) = t_H^2 + \langle N \rangle (t_H^2 + v) + \mathrm{Var}(N)\, (t_H + m)^2 .
$$

For the variance of $N$, differentiate the geometric series $\sum q^n = 1/(1 - q)$ twice. This gives $\sum n (n - 1)\, q^{n-2} = 2/(1 - q)^3$, and hence

$$
\langle N (N - 1) \rangle = (1 - q)\, q^2\, \frac{2}{(1 - q)^3} = 2 \langle N \rangle^2 .
$$

It follows that

$$
\mathrm{Var}(N) = 2 \langle N \rangle^2 + \langle N \rangle - \langle N \rangle^2 = \langle N \rangle (\langle N \rangle + 1) = G (G - 1) .
$$

The second moment of a missed dwell follows from one more integration by parts, which leads back to the integral of section 4:

$$
\int_0^d t^2\, \frac{e^{-t/t_L}}{t_L}\, dt
= -\frac{d^2}{G} + 2 t_L \left( t_L q - \frac{d}{G} \right) .
$$

Dividing by $q$ and subtracting $m^2$ gives $v$. In the example $v$ is about $0.08$ ms², negligible beside $t_H^2 = 400$ ms². The standard deviation of the apparent high dwells is $33.27$ ms, and the simulated trace gave $33.26$ ms.

The standard deviation is thus almost equal to the mean, as for an exponential distribution. The reason appears when the short missed dwells are given zero length. The Laplace transform of one high dwell is $h(s) = 1/(1 + s t_H)$. Summing over $N$ gives the transform of the apparent dwell:

$$
\sum_{n=0}^{\infty} (1 - q)\, q^n h^{n+1} = \frac{(1 - q)\, h}{1 - q h} = \frac{1 - q}{1 + s t_H - q} = \frac{1}{1 + s\, G\, t_H} .
$$

This is an exponential distribution with mean $G\, t_H$. When the missed dwells are short compared with $t_H$, equality of mean and standard deviation is therefore no evidence that nothing was missed.

A record of 600 s contains about $600\,000/36.27 = 16\,540$ apparent cycles. Successive apparent high dwells are independent in this model, and their standard deviation is almost equal to their mean, so the relative standard error of $M_H$ is $1/\sqrt{16\,540} = 0.78\,\%$. The uncorrected bias of $66\,\%$ relative to $t_H$ is far larger, and a longer record does not reduce it.

Missed low dwells raise the apparent mean high dwell of the example from $20$ ms to $33.27$ ms, a bias that a longer record does not reduce but that can be corrected if $d$ and both apparent means are known. What remains is the effect on the trap level, the case of several traps, detectors that do not follow the sharp rule, and errors in the dead time and temperature.
